# Choosing protective-sphere settings for kinetic Monte Carlo of hydrogen capture

## Definitions and conventions

An electronic-structure calculation can supply hop barriers and capture energetics for hydrogen in an oxide. A kinetic Monte Carlo stage then turns them into capture rates. The setting discussed here is its propagation mode: the atom is moved either hop by hop or from sphere to sphere by first passage. The second mode has three parameters: the capture radius, the thickness of a capture shell and the largest permitted sphere.

The model is a neutral H atom with diffusivity $D$ among static spherical traps of radius $R$ and number density $N$. Capture on contact is irreversible and has no extra barrier. H atoms do not interact, so each is simulated separately. The capture coefficient $k$ is defined by the capture rate per atom, $kN$. The mean capture time for starts uniform in the trap-free volume is $\bar T$. Lengths are in nm, energies in eV, and $k$ is in cm³/s.

## The coefficient to be reproduced

Around an isolated trap the steady concentration obeys $\nabla^2c=0$, with $c(R)=0$ and $c\to c_\infty$ far away. The spherical solutions are a constant and $1/r$, so

$$c(r)=c_\infty\left(1-\frac Rr\right),\qquad c'(r)=\frac{c_\infty R}{r^2}.$$

The inward flux is $4\pi r^2Dc'(r)=4\pi DRc_\infty$, the same at every $r$. Dividing by $c_\infty$ gives

$$k=4\pi DR .$$

This is the continuum, dilute result. It scales with $R$, not with the trap area, because the depletion around the trap limits the supply.

## What one sphere move samples

Centre a trap-free sphere of radius $s$ on the atom. By symmetry the exit point is uniform on the surface and independent of the exit time. For the time, let $S(\rho,t)$ be the probability that an atom started at radius $\rho$ is still inside. It obeys $\partial_tS=D\nabla^2S$. With $w=\rho S$ this becomes

$$\partial_tw=D\,\partial_\rho^2w,\quad w(0,t)=w(s,t)=0,\quad w(\rho,0)=\rho .$$

The sine coefficients of the initial profile are

$$b_n=\frac2s\int_0^s\rho\sin\frac{n\pi\rho}{s}\,d\rho=\frac{2s(-1)^{n+1}}{n\pi}.$$

Each mode decays as $e^{-n^2\pi^2\tau}$, where $\tau=Dt/s^2$. At the centre $S=\lim_{\rho\to0}w/\rho$, which multiplies $b_n$ by $n\pi/s$:

$$S(\tau)=2\sum_{n=1}^{\infty}(-1)^{n+1}e^{-n^2\pi^2\tau},\qquad \tau>0 .$$

The mean exit time $m(\rho)$ obeys $D\nabla^2m=-1$ with $m(s)=0$, so $m=(s^2-\rho^2)/(6D)$. From the centre it is $s^2/(6D)$. Integrating the tabulated law gives $0.16667\,s^2/D$, as required; the median is $0.139\,s^2/D$. A discretized diffusion operator reproduces $S$ at $\tau=0.05$, $0.1$ and $0.3$ within $10^{-3}$.

The algorithm repeats four operations:

1. Find the gap $s$ to the nearest trap surface.
2. If $s<\varepsilon R$, record capture and stop.
3. Draw $u$ uniformly in $(0,1)$, solve $1-S(\tau)=u$ from a table, and advance the clock by $s^2\tau/D$.
4. Move the atom to a uniform point on the sphere.

Diffusion has no memory, so it can be restarted at each exit. Any smaller trap-free sphere is therefore equally valid and changes the cost, not the law.

## The capture shell

The shell is needed because a sphere touching the trap at one point returns the atom to that point with probability zero. Capture is recorded no earlier than the path first reaches radius $R(1+\varepsilon)$ and no later than it first reaches $R$. Hence

$$\bar T[R(1+\varepsilon)]\le\bar T_\varepsilon\le\bar T[R],$$

where all three averages use the same starts. Since $\bar T\propto1/R$ at low density, the relative bias is at most about $\varepsilon$. For $\varepsilon=10^{-4}$ and a trap spacing of 10 nm, the formula derived below gives a bound of $1.2\times10^{-4}$ relative to $\bar T$.

A thin shell is cheap. Near a locally flat surface one move changes the gap from $s$ to $s(1+v)$, where $v$ is uniform in $(-1,1)$. The mean change of its logarithm is

$$\frac12\int_{-1}^{1}\ln(1+v)\,dv=\frac12(2\ln2-2)=\ln2-1\simeq-0.307 .$$

Reducing $\varepsilon$ tenfold therefore adds about $\ln10/0.307\simeq7.5$ moves per capture. It is sensible to make the shell bias much smaller than the statistical error.

## Removing the effect of a periodic cell

One trap in a periodic cubic cell of edge $L$ is a trap array, not an isolated trap. With $V=L^3$, the mean capture time from a given start obeys $D\nabla^2T=-1$ outside the traps and $T=0$ on them. Let $G$ be the periodic Green function of zero mean, $-\nabla^2G=\delta-1/V$. Then

$$T=C-\frac VDG$$

has $D\nabla^2T=V(\delta-1/V)=-1$ away from the trap centre. Near that centre $G-1/(4\pi r)$ is regular and has Laplacian $1/V$. Cubic symmetry gives

$$G=\frac1{4\pi r}-\frac{\xi}{4\pi L}+\frac{r^2}{6V}+\cdots .$$

The first omitted term is of order $r^4/L^5$ and averages to zero over a sphere.

The constant $\xi$ follows from writing $G$ as the time integral of the periodic heat kernel minus its mean. Set $L=1$ and split the integral at time $1/(4\alpha^2)$, for unit diffusivity. The early part is summed over images $\mathbf n$, where each Gaussian integrates to $\operatorname{erfc}(\alpha r)/(4\pi r)$. The late part is summed over wave vectors $\mathbf q=2\pi\mathbf n$. Subtracting $1/(4\pi r)$, letting $r\to0$ and multiplying by $-4\pi$ gives

$$\xi=\frac{2\alpha}{\sqrt\pi}+\frac{\pi}{\alpha^2}-\sum_{\mathbf n\ne0}\frac{\operatorname{erfc}(\alpha n)}n-4\pi\sum_{\mathbf q\ne0}\frac{e^{-q^2/4\alpha^2}}{q^2}=2.837297 .$$

The splitting parameter $\alpha$ drops out of the total.

With $x=R/L$, the condition $T(R)=0$ fixes

$$\frac{DC}{L^2}=\frac1{4\pi x}-\frac{\xi}{4\pi}+\frac{x^2}{6}.$$

Because $G$ has zero mean, its integral outside the trap is minus its integral inside. The inside integral, divided by $L^2$, is

$$I=\frac{x^2}2-\frac{\xi x^3}3+\frac{2\pi x^5}{15}.$$

Averaging over the free volume gives

$$\frac{D\bar T}{L^2}=\frac{DC}{L^2}+\frac{I}{1-4\pi x^3/3}.$$

Multiply by $4\pi x$. The cubic terms are $2\pi x^3/3$ from $C$ and $2\pi x^3$ from $I$, so

$$\frac{4\pi DR\bar T}{L^3}=1-\xi x+\frac{8\pi}{3}x^3+O(x^4).$$

For $R=0.5$ nm, 20,000 atoms per spacing gave:

| $L$ (nm) | simulated | theory | moves per capture |
|---|---:|---:|---:|
| 20 | 0.928 ± 0.007 | 0.929 | 147 |
| 10 | 0.872 ± 0.006 | 0.859 | 89 |
| 7 | 0.797 ± 0.006 | 0.800 | 70 |

The middle value lies two standard errors high; the other two lie within one. The test allowed four standard errors plus the small shell bias.

A straight line through the simulated values, without using $\xi$, extrapolates to $1.004\pm0.010$ at $x=0$. This verifies $k=4\pi DR$ to about 1%. The fitted slope, $-2.83\pm0.19$, agrees with $-\xi$. The neglected cubic term is about 0.003 at $L=7$ nm, below the uncertainty of the intercept.

A single rate also needs a nearly exponential distribution of capture times. At $L=10$ nm the largest distance between the simulated cumulative distribution and the exponential law with the theoretical mean was 0.009.

## Random traps

Defects in a glass do not form a cubic array. In an effective-medium description the other traps restore the depletion around a chosen trap over a length $\ell$. The perturbation obeys $\nabla^2\delta c=\delta c/\ell^2$. Balancing diffusion against the leading capture rate $4\pi DRN$ gives

$$\ell=(4\pi RN)^{-1/2}.$$

The profile is $c=c_\infty[1-(R/r)e^{-(r-R)/\ell}]$. Its slope at $R$ is $c_\infty(1/R+1/\ell)$, so the flux per unit $c_\infty$ is $4\pi DR(1+R/\ell)$. To leading order,

$$4\pi DRN\bar T=1-\frac R\ell .$$

At $N=10^{18}$ cm⁻³ and $R=0.5$ nm, $\ell=12.6$ nm and the prediction is 0.960. A simulation with one configuration of 2000 randomly placed traps gave $0.960\pm0.011$, where the error covers the sampling of atoms but not the choice of configuration. The cubic array at the same density has 0.859. Most of the array's departure from unity is therefore a consequence of its order and should not be assigned to a disordered oxide.

## When hops are not small

Protective spheres replace hopping by continuous diffusion. To measure the error, let hops of length $a$ have random directions and total rate $\Gamma$, with capture when a hop lands inside $R$. Successive displacements are uncorrelated, so $\langle r^2\rangle=\Gamma ta^2=6Dt$ and $D=\Gamma a^2/6$.

Let $p(r)$ be the probability of escaping to infinity. It equals its average after one hop and vanishes inside the trap. With $v$ the cosine of the hop angle, $r'^2=r^2+a^2+2rav$ and $dv=r'dr'/(ra)$. Thus

$$rp(r)=\frac1{2a}\int_{r-a}^{r+a}r'p(r')\,dr' ,\qquad r>R\ge a .$$

Set $y=(r-R)/a$ and $rp\propto W(y)$, with $W=0$ for $y<0$. Then

$$W(y)=\frac12\int_{\max(0,y-1)}^{y+1}W(y')\,dy' .$$

Write $W=y+g$. For $y\ge1$ the linear part satisfies the equation, since $\frac14[(y+1)^2-(y-1)^2]=y$. For $y<1$ it leaves $\frac14(y+1)^2-y=\frac14(1-y)^2$. Hence

$$g(y)=\frac{(1-y)^2}{4}\theta(1-y)+\frac12\int_{\max(0,y-1)}^{y+1}g(y')\,dy',$$

where $\theta$ is the unit step. Solving this linear equation on a grid shows $g$ approaching $c_h=0.298$ at large $y$; halving the grid density changes $c_h$ by less than $3\times10^{-4}$. Far from the trap,

$$p=\frac{r-R+c_ha}{r}=1-\frac{R_{\rm eff}}r,\qquad R_{\rm eff}=R-c_ha .$$

Hops are equally likely in both directions, so the steady concentration obeys the same equation as $p$. Its far flux gives $k=4\pi DR_{\rm eff}$.

For $R=0.5$ nm and $a=0.3$ nm, $R_{\rm eff}=0.411$ nm. In a test array with $L=5$ nm, hop-resolved motion gave $D\bar T=18.9\pm0.2$ nm². Protective spheres built on $R_{\rm eff}$ gave $18.8\pm0.2$ nm², and the array formula gives 18.7 nm². The bare radius would give 14.4 nm², well outside the error. The spheres thus reproduce the mean capture time, though they do not resolve the last hops.

The hop run needed 1259 hops per capture and the sphere run 64 moves. At $L=20$ nm the expected number of hops, $6D\bar T/a^2$, is about 97,000 with $R_{\rm eff}$, against 147 sphere moves simulated with the bare radius. These are event counts, not run-time ratios: a sphere move costs more than a hop.

## Recommended choices

- **Capture radius.** If hops have fixed length $a\le R$ and random directions, and capture occurs on landing, use $R-c_ha$. The formula does not hold for traps much smaller than a hop. If the radius was fitted to a measured or simulated diffusion-limited rate, it is already an effective radius and must not be reduced again.
- **Capture shell.** Start with $\varepsilon=10^{-4}$ for percent-level work.
- **Largest sphere.** Use the full gap unless another boundary or an output time requires less. At $L=7$ nm, a cap of 1.5 nm raised the moves per capture from 70 to 153. The ratio of simulated to theoretical time was $0.989\pm0.011$, consistent with an unchanged law.
- **Number of atoms.** For nearly exponential times the relative error of the mean is about $n^{-1/2}$: 0.7% for 20,000 atoms.
- **Cell.** Correct a one-trap cell with the array formula, or use many random traps when the material is disordered.

## Example: atomic hydrogen in a field oxide

Take assumed, illustrative values for atomic H in thick SiO₂ at 300 K. The prefactor $D_0$ is uncertain by about an order of magnitude; every $k$ below is proportional to $D$ and every time to $1/D$. The values are $D_0=10^{-3}$ cm²/s, migration barrier $E_a=0.20$ eV, $R=0.5$ nm, $a=0.3$ nm and $N=10^{18}$ cm⁻³. With $k_BT=0.02585$ eV,

$$D=10^{-3}e^{-0.20/0.02585}=4.37\times10^{-7}\ \text{cm}^2/\text{s},$$

$$k=4\pi(4.37\times10^{-7})(5\times10^{-8})=2.74\times10^{-13}\ \text{cm}^3/\text{s}.$$

The dilute capture time is $1/(kN)=3.6$ µs. The hop correction multiplies $k$ by $0.4106/0.5=0.821$, giving $2.25\times10^{-13}$ cm³/s and 4.4 µs. At 400 K the continuum value rises to $1.9\times10^{-12}$ cm³/s.

## Isotope dependence

At fixed $R$ and $a$, $k$ follows $D$. Classically, with the same barrier, the attempt frequency scales as $m^{-1/2}$, so the H/D ratio is $\sqrt{m_D/m_H}=1.41$.

For a quantum estimate take a one-dimensional cosine barrier of height $E_a$ and period $a$. Well and barrier top have curvature of magnitude $(E_a/2)(2\pi/a)^2$, hence $\omega=(2\pi/a)\sqrt{E_a/2m}$. Let $u=\hbar\omega/k_BT$. Replacing the classical well partition function $1/u$ by $1/[2\sinh(u/2)]$ multiplies the rate by $2\sinh(u/2)/u$. Thermal averaging of the parabolic-barrier transmission $1/(1+e^{-2\pi E/\hbar\omega})$ gives $(u/2)/\sin(u/2)$ for $u<2\pi$. The product is

$$q=\frac{\sinh(u/2)}{\sin(u/2)} .$$

Here $\hbar\omega$ is 42.7 meV for H and 30.2 meV for D, so $q=1.255$ and $1.120$. The ratio becomes $1.41\times1.255/1.120\simeq1.58$. Transverse vibrations are omitted; if they stiffen at the bottleneck, their zero-point energy lowers this ratio.

## How far a real oxide can depart from the model

One important assumption is barrierless capture. Suppose the capturing hop has an extra barrier $\Delta E$ and is accepted with probability $P=e^{-\Delta E/k_BT}\ll1$. For concentration $c$ at a nearly flat surface, the accepted flux is $\Gamma Pc\int_0^a\frac12(1-z/a)\,dz=\Gamma Pca/4=3DPc/(2a)$. Matching it to the diffusive flux of $c=c_\infty(1-B/r)$ at $R$ gives

$$\frac{k}{4\pi DR}=\frac BR=\left[1+\frac{2a}{3R}e^{\Delta E/k_BT}\right]^{-1}.$$

An extra 0.10 eV reduces $k$ to about 5% of its continuum value. The computed capture barrier therefore deserves more attention than the sphere settings.

Other departures depend on the device. In a 500 nm oxide with uniform H generation and two absorbing interfaces, solving $Dc''-c/t_c+g_0=0$ with $Dt_c=\ell^2$ and generation rate $g_0$ gives an interface loss $\tanh\phi/\phi$, where $\phi=500/(2\times12.6)$: 5%. The trap density used is high for a good thermal oxide; at $10^{17}$ cm⁻³ the same formula gives about 16%. In a 5 nm gate oxide at the original density, the same formula gives a bulk capture of about $\phi^2/3\simeq1.3\%$. This is only a rough estimate, because the film is thinner than the trap spacing and the traps no longer act as a continuous sink, but the interfaces take nearly all the H.

At a free-H density of $10^{16}$ cm⁻³, mutual capture with radius $R$ and relative diffusivity $2D$ adds $2\times10^{16}/10^{18}=2\%$ to the loss rate. A Gaussian site-energy spread of 0.05 eV, with unbiased hops, multiplies the mean dwell time by $e^{\sigma^2/2(k_BT)^2}$ and hence $D$ by 0.15. This factor applies if $D$ was computed for the mean site; a measured long-range $D$ already contains it.

A charged trap polarizes neutral H by about 8 meV at $R$, estimated without screening, which is about $0.3\,k_BT$. In a central potential $U(r)$ the steady flux gives $k=4\pi D\big/\int_R^\infty e^{U/k_BT}r^{-2}\,dr$; for $U\propto-r^{-4}$ this raises $k$ by about $|U(R)|/5k_BT\simeq6\%$ without screening, and by less than 1% if the field is divided by the oxide permittivity 3.9. For H⁺ near a singly charged trap the Coulomb energy equals $k_BT$ in magnitude at 14 nm, beyond the 10 nm trap spacing. The neutral-sphere coefficient should not be used there; drift in the trap fields, and in any applied field, must be included in the propagation. The numerical output below lists the simulated values and most of the estimates. Its barrier that halves $k$ comes from the formula for $P\ll1$ used at $P\simeq0.4$, so it is only a rough indication.

## Values computed for the example and the checks

```
Temperature 300 K, kT = 0.02585 eV
D0 = 1.0e-03 cm^2/s, Ea = 0.20 eV
R = 0.50 nm, hop a = 0.30 nm, N = 1.0e+18 cm^-3
Diffusivity D = 4.367e-07 cm^2/s
k = 4 pi D R = 2.744e-13 cm^3/s
Capture time 1/(kN) = 3.645 us
k at 400 K = 1.898e-12 cm^3/s
Exit time: mean 0.16667, median 0.13879 s^2/D
Lattice constant xi = 2.837297
Trap array: scaled time 4 pi D R T/L^3
 L=20 nm: sim 0.9276 +- 0.0067, theory 0.9292, moves 147.0
 L=10 nm: sim 0.8719 +- 0.0062, theory 0.8591, moves 89.1
 L=7 nm: sim 0.7967 +- 0.0057, theory 0.8001, moves 69.9
Extrapolated to R/L=0: 1.0037 +- 0.0103
Fitted slope in R/L: -2.83 +- 0.19
k from extrapolation = 2.733e-13 cm^3/s
Largest distance from exponential law, L=10 nm: 0.0089
Capture shell / R = 1e-04, bias < 1.2e-04
Spheres capped at 1.5 nm, L=7 nm: sim/theory 0.9893 +- 0.0111
 moves per capture with cap: 153.4
Random traps: 2000, box edge 126.0 nm
 screening length ell = 12.62 nm
 scaled time: sim 0.9604 +- 0.0110, theory 0.9604
 k from random traps = 2.857e-13 cm^3/s
 moves per capture: 84.5
Hop constant c = 0.2980
Effective radius R - c a = 0.4106 nm
Hop-corrected k = 2.253e-13 cm^3/s (factor 0.821)
Test array L = 5 nm, values of D*T in nm^2:
 hop-resolved 18.89 +- 0.24
 spheres with R - c a 18.78 +- 0.19
 theory with R - c a 18.68
 theory with bare R 14.39
 mean hops 1259, mean sphere moves 64.3
Hops per capture at L=20 nm (theory): 97350
Extra barrier 0.10 eV: k factor 0.0496
Extra barrier that halves k: 0.0237 eV
Interface loss, 500 nm oxide: 5.05 %
H-H loss / capture at 1e+16 cm^-3: 2.0 %
Site disorder 0.05 eV: D factor 0.154
Polarization energy bound: 7.68 meV
Coulomb length for H+: 14.28 nm
Barrier quantum, H: 42.7 meV, D: 30.2 meV
Quantum rate factor, H: 1.255, D: 1.120
k ratio H/D: classical 1.4137, quantum estimate 1.584
```
